# Thermally averaged Coulomb contact factor for multiphonon capture at a repulsive centre: verification in Python

```python
"""Thermal average of the Coulomb contact factor for a repulsive centre.
Result under test, for T -> 0:
  <s> = (8/sqrt3) x0^2 exp(-3 x0) [1 + 5/(36 x0) + ...],
  x0 = (pi^2 theta)^(1/3), theta = E_R/(kB T), E_R = m Z^2/(2 eps^2) hartree.
s = |psi(0)|^2 relative to a free wave = 2 pi eta/(exp(2 pi eta)-1),
eta = sqrt(E_R/E).  Scaled units: length a = eps/(m Z) bohr, energy E_R,
so that the s-wave equation is u'' = (2/r - k^2) u and eta = 1/k.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.special import iv, lambertw, logsumexp


def radial(k, r_end, screening=np.inf):
    """Regular solution with u ~ r at the origin, by direct integration."""
    def rhs(r, y):
        return [y[1], (2 / r * math.exp(-r / screening) - k * k) * y[0]]
    r0 = 1e-6
    sol = solve_ivp(rhs, (r0, r_end), [r0 + r0**2, 1 + 2 * r0],
                    method="DOP853", rtol=1e-10, atol=1e-14)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


def contact_numeric(k, r_end, screening=np.inf):
    """Contact factor from the amplitude of the wave far from the centre."""
    u, du = radial(k, r_end, screening)
    p = math.sqrt(k * k - 2 / r_end * math.exp(-r_end / screening))
    amplitude_squared = (u * u * p + du * du / p) / k
    return 1 / (k * k * amplitude_squared)


def contact_formula(eta):
    return 2 * math.pi * eta / math.expm1(2 * math.pi * eta)


def log_average(theta, slope=0.0, first_term=False, points=120001):
    """ln of the Maxwell-Boltzmann average of s*exp(-slope*E/E_R)."""
    t = np.linspace(-25, 12, points)
    x = np.exp(t)
    y = 2 * np.pi * np.sqrt(theta / x)
    log_s = np.log(y) - y
    if not first_term:
        log_s = log_s - np.log(-np.expm1(-y))
    log_f = 1.5 * t - x + log_s - slope * x / theta
    return logsumexp(log_f) + math.log((t[1] - t[0]) * 2 / math.sqrt(math.pi))


def peak(theta):
    return (math.pi**2 * theta) ** (1 / 3)


def log_leading(theta):
    x0 = peak(theta)
    return math.log(8 / math.sqrt(3)) + 2 * math.log(x0) - 3 * x0


def activation(theta):
    """d ln<s>/d ln T, by central difference (theta is proportional to 1/T)."""
    h = 1e-3
    return (log_average(theta * math.exp(-h))
            - log_average(theta * math.exp(h))) / (2 * h)


def barrier_exponent(energy, screening):
    """2*integral of sqrt(V-E) up to the turning point, V = 2 exp(-r/L)/r."""
    nodes, weights = np.polynomial.legendre.leggauss(60)
    phi = (nodes + 1) * np.pi / 4
    turn = screening * lambertw(2 / (energy * screening)).real
    r = turn[:, None] * np.sin(phi) ** 2
    gap = 2 / r * np.exp(-r / screening) - energy[:, None]
    jac = 2 * turn[:, None] * np.sin(phi) * np.cos(phi)
    return 2 * (np.sqrt(np.maximum(gap, 0)) * jac) @ (weights * np.pi / 4)


def screening_gain(theta, screening):
    """Thermal barrier penetration, screened over unscreened."""
    t = np.linspace(-8, math.log(80), 1500)
    x = np.exp(t)
    screened = np.exp(t - x - barrier_exponent(x / theta, screening))
    bare = np.exp(t - x - 2 * np.pi * np.sqrt(theta / x))
    return screened.sum() / bare.sum()


def displacement(huang_rhys, size):
    a = np.diag(np.sqrt(np.arange(1, size)), 1)
    return expm(math.sqrt(huang_rhys) * (a.T - a))


def vibrational(overlaps, p, boltzmann):
    """Thermal sum of squared overlaps for emission of p phonons."""
    m = np.arange(31)
    return np.sum((1 - boltzmann) * boltzmann**m * overlaps[m + p, m] ** 2)


# ---- contact factor against direct integration of the wave equation
print("contact factor s: eta, integrated, formula (dimensionless)")
for k in (2.0, 1.0, 0.5):
    numeric, formula = contact_numeric(k, 400), contact_formula(1 / k)
    assert abs(numeric / formula - 1) < 2e-4   # far-field amplitude is approximate at finite r_end
    print(f"  {1/k:.1f}  {numeric:.5e}  {formula:.5e}")
s_a, s_b = contact_numeric(0.01, 60, 2.0), contact_numeric(0.005, 60, 2.0)
assert abs(s_a / s_b - 1) < 0.02 and s_b > 1e-6
print(f"screened, L=2a: s(ka=0.01)={s_a:.5f}, s(ka=0.005)={s_b:.5f}")

# ---- asymptotic law, its correction, and the power of temperature
assert abs(math.exp(log_average(1e-6)) - 1 + 2 * math.sqrt(math.pi * 1e-6)) < 2e-5
theta = 1e6
coefficient = peak(theta) * math.expm1(log_average(theta) - log_leading(theta))
assert abs(coefficient - 5 / 36) < 1e-3
print(f"1/x0 correction: quadrature {coefficient:.5f}, 5/36 = {5/36:.5f}")
power = -math.log(log_average(1e12) / log_average(1e10)) / math.log(100)
assert abs(power + 1 / 3) < 1e-3
print(f"power of T in -ln<s>, theta 1e10 to 1e12: {power:.5f}")
theta = 30.0
second = math.expm1(log_average(theta) - log_average(theta, first_term=True))
second_formula = 2 ** (1 / 3) * math.exp(-3 * peak(theta) * (2 ** (2 / 3) - 1))
assert abs(second / second_formula - 1) < 0.05   # next order in 1/x0
print(f"second series term, theta=30: {second:.3e}, formula {second_formula:.3e}")
theta = 1e4
shift = log_average(theta, slope=0.5) - log_average(theta)
assert abs(shift / (-0.5 * peak(theta) / theta) - 1) < 0.05
assert abs(log_average(1e6, slope=0.5) - log_average(1e6)) < abs(shift) / 10
assert abs(activation(theta) / (peak(theta) - 2 / 3) - 1) < 1e-3
test_energy = np.array([0.05, 0.3, 2.0])
assert np.allclose(barrier_exponent(test_energy, 1e9),
                   2 * np.pi / np.sqrt(test_energy), rtol=1e-5)

# ---- example: negative deep centre in bulk silicon, rough parameters
mass, permittivity, charge = 0.3, 12.0, 1
light, heavy, oxide_permittivity = 0.2, 0.9, 4.0
phonon, huang_rhys, p = 0.050, 5.0, 10          # eV, -, -
capture_radius, density = 0.3, 1e13             # nm, cm^-3
temperatures = (300, 150, 77, 30, 10)           # K
kB = const.k / const.e
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
E_R = rydberg * mass * charge**2 / permittivity**2
length = bohr * permittivity / (mass * charge)
print(f"mass {mass} m_e, permittivity {permittivity}, charge {charge} e")
print(f"phonon {phonon*1e3:.0f} meV, S = {huang_rhys}, p = {p}")
print(f"capture radius {capture_radius} nm, density {density:.0e} cm^-3")
print(f"E_R = {E_R*1e3:.2f} meV, length a = {length:.3f} nm")
print(f"T1 = 27 pi^2 E_R/kB = {27*math.pi**2*E_R/kB:.4e} K")

overlaps = displacement(huang_rhys, 120)
smaller_basis = displacement(huang_rhys, 80)
W0 = vibrational(overlaps, p, 0.0)
assert abs(W0 / (math.exp(-huang_rhys) * huang_rhys**p / math.factorial(p)) - 1) < 1e-8
hot = math.exp(-phonon / (kB * 300))
basis_shift = vibrational(smaller_basis, p, hot) / vibrational(overlaps, p, hot) - 1
assert abs(basis_shift) < 1e-6
grid_shift = log_average(E_R / (kB * 10), points=60001) - log_average(E_R / (kB * 10))
assert abs(grid_shift) < 1e-8
print(f"vibrational factor at T=0: {W0:.5f}")

print("T/K, kT/meV, theta, x0, peak E0/meV, spread/meV")
for T in temperatures:
    kT = kB * T
    th = E_R / kT
    x0 = peak(th)
    print(f"  {T:3d} {kT*1e3:7.3f} {th:7.3f} {x0:6.3f} {x0*kT*1e3:7.2f}"
          f" {kT*1e3*math.sqrt(2*x0/3):6.2f}")
print("T/K, <s> quadrature, leading law, with 5/36 term")
for T in temperatures:
    th = E_R / (kB * T)
    exact, lead = math.exp(log_average(th)), math.exp(log_leading(th))
    corrected = lead * (1 + 5 / (36 * peak(th)))
    assert abs(corrected / exact - 1) < 0.05
    print(f"  {T:3d} {exact:.4e} {lead:.4e} {corrected:.4e}")
print("T/K, activation/meV, kT(x0-2/3)/meV, W(T)/W(0), C(T)/C0(0)")
for T in temperatures:
    kT = kB * T
    th = E_R / kT
    W_ratio = vibrational(overlaps, p, math.exp(-phonon / kT)) / W0
    print(f"  {T:3d} {activation(th)*kT*1e3:6.2f} {(peak(th)-2/3)*kT*1e3:6.2f}"
          f" {W_ratio:.4f} {W_ratio*math.exp(log_average(th)):.4e}")

# ---- sizes of neglected effects
y = math.sqrt(8 * capture_radius / length)
radius_gain = (2 * iv(1, y) / y) ** 2
u, _ = radial(0.05, capture_radius / length)
assert abs((u * length / capture_radius) ** 2 / radius_gain - 1) < 1e-3
print(f"finite capture radius multiplies the low-energy rate by {radius_gain:.3f}")
print(f"<s> for mass {light}, mass {heavy}, interface mean permittivity "
      f"{(permittivity+oxide_permittivity)/2:.0f}")
for T in temperatures:
    th = E_R / (kB * T)
    mean_eps = (permittivity + oxide_permittivity) / 2
    variants = (light / mass, heavy / mass, (permittivity / mean_eps) ** 2)
    print(f"  {T:3d} " + " ".join(f"{math.exp(log_average(th*v)):.3e}" for v in variants))
print("T/K, Debye/nm, screening gain, exp(U/kT), n/Nc, phonon factor at E0")
for T in temperatures:
    kT = kB * T
    th = E_R / kT
    debye = 1e9 * math.sqrt(permittivity * const.epsilon_0 * kT / (density * 1e6 * const.e))
    gain = screening_gain(th, debye / length)
    weak = 2 * th * length / debye
    assert abs(math.log(gain) / weak - 1) < 0.10   # next order in turning radius/Debye
    Nc = 12 * (mass * const.m_e * const.k * T / (2 * math.pi * const.hbar**2)) ** 1.5
    q = math.exp(-phonon / kT)
    step = vibrational(overlaps, p + 1, q) / vibrational(overlaps, p, q)
    print(f"  {T:3d} {debye:7.1f} {gain:.4f} {math.exp(weak):.4f}"
          f" {density*1e6/Nc:.2e} {step**(peak(th)*kT/phonon):.3f}")
print("T/K, turning radius at E0/nm, field giving kT across it/(MV/cm)")
for T in temperatures:
    kT = kB * T
    turning = 2 * length * E_R / (peak(E_R / kT) * kT)
    print(f"  {T:3d} {turning:6.2f} {10*kT/turning:.2e}")
print("verified")
```

It prints:

```
contact factor s: eta, integrated, formula (dimensionless)
  0.5  1.41892e-01  1.41892e-01
  1.0  1.17555e-02  1.17554e-02
  2.0  4.38227e-05  4.38234e-05
screened, L=2a: s(ka=0.01)=0.00506, s(ka=0.005)=0.00505
1/x0 correction: quadrature 0.13883, 5/36 = 0.13889
power of T in -ln<s>, theta 1e10 to 1e12: -0.33355
second series term, theta=30: 9.914e-06, formula 9.987e-06
mass 0.3 m_e, permittivity 12.0, charge 1 e
phonon 50 meV, S = 5.0, p = 10
capture radius 0.3 nm, density 1e+13 cm^-3
E_R = 28.35 meV, length a = 2.117 nm
T1 = 27 pi^2 E_R/kB = 8.7654e+04 K
vibrational factor at T=0: 0.01813
T/K, kT/meV, theta, x0, peak E0/meV, spread/meV
  300  25.852   1.096  2.212   57.18  31.39
  150  12.926   2.193  2.787   36.02  17.62
   77   6.635   4.272  3.480   23.09  10.11
   30   2.585  10.964  4.765   12.32   4.61
   10   0.862  32.893  6.873    5.92   1.84
T/K, <s> quadrature, leading law, with 5/36 term
  300 3.2275e-02 2.9664e-02 3.1527e-02
  150 8.8785e-03 8.3921e-03 8.8103e-03
   77 1.7017e-03 1.6336e-03 1.6988e-03
   30 6.6739e-05 6.4867e-05 6.6757e-05
   10 2.4710e-07 2.4227e-07 2.4717e-07
T/K, activation/meV, kT(x0-2/3)/meV, W(T)/W(0), C(T)/C0(0)
  300  41.30  39.95 1.3667 4.4111e-02
  150  27.79  27.40 1.0483 9.3075e-03
   77  18.79  18.67 1.0012 1.7038e-03
   30  10.62  10.60 1.0000 6.6739e-05
   10   5.35   5.35 1.0000 2.4710e-07
finite capture radius multiplies the low-energy rate by 1.319
<s> for mass 0.2, mass 0.9, interface mean permittivity 8
  300 5.842e-02 3.434e-03 6.848e-03
  150 1.978e-02 4.478e-04 1.118e-03
   77 4.902e-03 3.447e-05 1.131e-04
   30 3.118e-04 2.471e-07 1.347e-06
   10 2.563e-06 5.601e-11 7.022e-10
T/K, Debye/nm, screening gain, exp(U/kT), n/Nc, phonon factor at E0
  300  1309.4 1.0035 1.0036 4.04e-07 0.466
  150   925.9 1.0101 1.0101 1.14e-06 0.574
   77   663.3 1.0275 1.0276 3.11e-06 0.695
   30   414.1 1.1173 1.1186 1.28e-05 0.823
   10   239.1 1.7545 1.7905 6.64e-05 0.911
T/K, turning radius at E0/nm, field giving kT across it/(MV/cm)
  300   2.10 1.23e-01
  150   3.33 3.88e-02
   77   5.20 1.28e-02
   30   9.74 2.65e-03
   10  20.26 4.25e-04
verified
```
